# Mean Straight Path Between Spherical Pores and Its Use in Heat Conduction

## Definitions and conventions

A solid contains spherical pores of radius $a$ that do not overlap. The pores fill a fraction $p$ of the volume, the porosity, and their number per volume is $n$. The medium is statistically homogeneous, and so large that its outer surface can be ignored. Since one pore has volume $4\pi a^3/3$,

$$p=\frac{4\pi a^3}{3}\,n,\qquad n=\frac{3p}{4\pi a^3}. \tag{1}$$

Long straight lines are laid through the medium with uniformly distributed position and isotropic direction. The pores cut each line into solid pieces of length $l$. Every complete piece counts once, whatever its length, and the average over pieces is $L=\langle l\rangle$. The claim is

$$L=\frac{4a(1-p)}{3p}. \tag{2}$$

Two other lengths must be kept apart from $L$: the mean distance from a random interior point to the next pore along a random direction, and the transport free path $\ell$ of heat carriers. Both are derived below.

## Stage 1: equal spheres, counted along a line

Take a segment of length $T$. It enters a pore of radius $a$ if the pore centre lies less than $a$ from the line and the entry point falls within the segment. For each perpendicular distance $b<a$, the entry point lies $\sqrt{a^2-b^2}$ before the point of closest approach. This shifts the allowed range of centres along the line but leaves its length equal to $T$. The allowed centres therefore fill a volume $\pi a^2T$. As the position of the line is uniform, the expected number of entries is

$$N=n\pi a^2T=\frac{3p}{4a}\,T. \tag{3}$$

This is a sum of expectations over pores, so correlations between pore positions do not matter. Nor does the direction of the line, because a sphere has the same projected area from every side.

Each point of the segment is uniformly distributed in the medium and lies in the solid with probability $1-p$. The expected solid length is $(1-p)T$.

Because the pores do not overlap, a line leaves one pore before it enters the next. There is one solid piece per pore met, apart from the two ends of the segment, whose weight vanishes as $T\to\infty$. Hence

$$L=\frac{(1-p)T}{n\pi a^2T}=\frac{1-p}{3p/(4a)}=\frac{4a(1-p)}{3p}.$$

**Dilute limit.** For $p\to0$, $L\to4a/(3p)=1/(n\pi a^2)$, the free path of a point particle among targets of cross-section $\pi a^2$. The factor $1-p$ is the correction for the line length spent inside pores.

**Ordered limit.** Put the pores on a simple cubic lattice of spacing $d$ and take lines along a cube axis. A fraction $1-\pi a^2/d^2$ of them never meets a pore; at $p=0.20$ sampling gives 58.6 %. These lines contribute solid length but no complete piece, so for this direction the ratio above is not the mean of the finite pieces. A line that does meet pores has pieces $d-2\sqrt{a^2-b^2}$, whose mean over the disc $b<a$ is $d-4a/3$.

The theorem survives the isotropic average. A line whose direction components have no integer linear relation comes arbitrarily close to every point of the periodic cell, and so meets pores. The remaining directions lie on countably many great circles and have zero weight. This is the condition on pore order: lines that never meet a pore must have zero total weight.

The two ingredients can be tested separately. In the cubic lattice at $p=0.20$, the entries per length $a$ were 0.1499 along the axis and 0.1500 along an oblique direction, against $3p/4=0.1500$. The solid shares were 0.7997 and 0.8002, against 0.80.

## Stage 2: pores of any shape

Let the isotropic lines have total length $\lambda$ per unit volume. Those with directions in the solid angle $d\Omega$ have length density $\lambda\,d\Omega/(4\pi)$. A bundle of parallel lines with length density $\rho$ pierces a perpendicular unit area $\rho$ times, and an area tilted by $\theta$ is pierced $\rho\cos\theta$ times. The number of lines entering the solid through a wall element $dS$ is therefore

$$dS\,\frac{\lambda}{4\pi}\int_0^{2\pi}\!d\phi\int_0^{\pi/2}\!\cos\theta\sin\theta\,d\theta
=dS\,\frac{\lambda}{4\pi}\,2\pi\,\frac12=\frac{\lambda}{4}\,dS. \tag{4}$$

For a solid volume $V_s$ with wall area $S$, the solid line length is $\lambda V_s$ and the number of entries is $\lambda S/4$. Each piece begins with one entry, so

$$L=\frac{\lambda V_s}{\lambda S/4}=\frac{4V_s}{S}. \tag{5}$$

This is Cauchy's chord theorem. Convexity was not used, because separate pieces of one line are counted separately.

For spherical pores in a total volume $V$, $S=4\pi a^2nV=3pV/a$ and $V_s=(1-p)V$, which returns equation (2). For the inside of a single sphere, equation (5) gives $4(4\pi a^3/3)/(4\pi a^2)=4a/3$.

The integrand of (4) also gives the starting conditions of the pieces: they begin uniformly over the wall area, with direction density $\cos\theta/\pi$ per solid angle. Flights launched with this cosine law therefore have mean length $L$.

Such flights were traced in periodic boxes with 125 randomly placed pores:

| $p$ | traced $L/a$ | equation (2) |
|---|---|---|
| 0.10 | 12.064 | 12.000 |
| 0.20 | 5.319 | 5.333 |
| 0.30 | 3.156 | 3.111 |

The largest deviation, at $p=0.30$, is 1.4 % of the formula. With 20,000 flights and a spread about equal to the mean, the expected sampling error is near 0.7 %, so this is a deviation of two standard errors.

The cubic lattice at $p=0.20$ gave $5.299a$, 0.6 % below the formula. The usual error estimate does not apply here, because the second moment of the lattice pieces diverges, as Stage 4 shows. The distribution does depend on order: pieces longer than $5L$ made up 0.48 % of the total in the random packing and 0.86 % in the lattice. Such pieces exceed the edge of the periodic box, $13.8a$, so the first figure belongs to a repeated packing and may shift somewhat in a larger one.

## Stage 3: unequal and overlapping pores

**Unequal radii.** With averages taken over pores by number, equation (3) becomes $N=n\pi\langle a^2\rangle T$, while $p=(4\pi/3)n\langle a^3\rangle$. Eliminating $n$,

$$L=\frac{1-p}{n\pi\langle a^2\rangle}=\frac{4(1-p)}{3p}\,\frac{\langle a^3\rangle}{\langle a^2\rangle}. \tag{6}$$

For equal numbers of pores with radii 0.75 and 1.25, the effective radius is 1.1176, although the mean radius is 1. At $p=0.20$ the traced value is 5.962 and equation (6) gives 5.961. The limit of equal radii restores (2).

**Overlapping pores.** Now let the centres be independent and uniformly distributed, so that spheres may interpenetrate. A point is solid if no centre lies within $a$ of it. The Poisson law gives

$$1-p=e^{-4\pi na^3/3},\qquad n=\frac{3}{4\pi a^3}\ln\frac1{1-p}.$$

A line enters individual spheres $n\pi a^2$ times per length, but such an entry ends a solid piece only if no other sphere covers the entry point. The other centres are independent of this one, so that probability is $1-p$. Therefore

$$L_{\rm ov}=\frac{1-p}{n\pi a^2(1-p)}=\frac1{n\pi a^2}=\frac{4a}{3\ln[1/(1-p)]}. \tag{7}$$

Comparison with (2) at the same $a$ and $p$ gives

$$\frac{L_{\rm ov}}{L}=\frac{p}{(1-p)\ln[1/(1-p)]}
=\frac{1}{(1-p)(1+p/2+\dots)}=1+\frac p2+O(p^2).$$

The two cases agree when dilute. Overlap hides wall area and lengthens the path. At $p=0.20$, merging random intervals on a line gave $5.973a$, against $5.975a$ from (7) and $5.333a$ without overlap. Non-overlap is thus a real condition of equation (2).

## Stage 4: starting inside the solid

Choose a random point in the solid and a random direction. The point falls on a piece of length $l$ with probability proportional to $l$, because longer pieces contain more points. Its position along the piece is uniform, so the mean distance ahead is $l/2$. If $f(l)$ is the normalized distribution of pieces,

$$\langle s\rangle=\frac{\int (l/2)\,l f(l)\,dl}{\int l f(l)\,dl}=\frac{\langle l^2\rangle}{2\langle l\rangle}. \tag{8}$$

Unlike $L$, this depends on the second moment, and hence on the arrangement of the pores. For an exponential distribution $\langle l^2\rangle=2L^2$ and $\langle s\rangle=L$.

In the cubic lattice at $p=0.20$, $\langle s\rangle$ is infinite although $L$ is finite. Neighbouring lattice planes leave open layers of width $w=d-2a$. From a point in such a layer, a share of directions of order $w/s$ meets no pore up to a large distance $s$. The mean is the integral of this tail, which grows without bound as $\ln s$.

The inside of one sphere shows a clear difference. A chord leaving the wall at angle $\theta$ to the inward normal has length $2a\cos\theta$. The cosine law gives $\theta$ the density $2\sin\theta\cos\theta$, so

$$\langle l\rangle=4a\int_0^{\pi/2}\cos^2\theta\sin\theta\,d\theta=\frac{4a}{3},\qquad
\langle l^2\rangle=8a^2\int_0^{\pi/2}\cos^3\theta\sin\theta\,d\theta=2a^2.$$

Equation (8) yields $2a^2/(8a/3)=3a/4$. Sampling interior points gave $0.7481a$.

In the random packing at $p=0.20$, interior starts gave $5.016a$, and the moments of the wall-to-wall pieces gave $4.974a$. Both lie below $L=5.333a$, so the second moment is smaller than for an exponential distribution of the same mean.

## Stage 5: from chord to heat conduction

Let heat carriers of constant speed $v$ be scattered isotropically in the solid, with mean free path $\Lambda$. The pores are empty, and their walls reflect carriers without loss of energy. In equilibrium the carriers are uniform and isotropic in the solid, so they hit pores at a mean rate $1/L$ per length travelled.

Let $g$ be the mean cosine of the deflection angle at a pore, and let $C(s)$ be the average cosine between the initial direction and that after a path $s$. For dilute pores, successive collisions are treated as independent. A collision in the solid erases the mean direction, and a pore collision multiplies it by $g$. Thus

$$\frac{dC}{ds}=-\frac{C}{\Lambda}-\frac{(1-g)C}{L},\qquad C=e^{-s/\ell},\qquad
\frac1\ell=\frac1\Lambda+\frac{1-g}{L}. \tag{9}$$

The mean square displacement after a path $t$ is

$$\langle r^2\rangle=2\int_0^t(t-s)C(s)\,ds=2\ell\left[t-\ell(1-e^{-t/\ell})\right]\to2\ell t .$$

The elapsed time is $t/v$, so the diffusivity is $D=\langle r^2\rangle v/(6t)=v\ell/3$. With heat capacity $c$ per volume of solid, the porous body holds $(1-p)c$ per total volume, and

$$\kappa=(1-p)\frac{cv\ell}{3}=(1-p)\,\kappa_{\rm bulk}\frac{\ell}{\Lambda},\qquad \kappa_{\rm bulk}=\frac{cv\Lambda}{3}. \tag{10}$$

**Deflection at a sphere.** Let $\mathbf u$ be the incoming direction, $\mathbf N$ the outward normal of the sphere, and $\mathbf u\cdot\mathbf N=-\cos\alpha$. The impact distance is $b=a\sin\alpha$. Uniform illumination of the disc gives the density $2b\,db/a^2=2\sin\alpha\cos\alpha\,d\alpha$.

For specular reflection, $\mathbf u'=\mathbf u-2(\mathbf u\cdot\mathbf N)\mathbf N$ and $\mathbf u\cdot\mathbf u'=1-2\cos^2\alpha$. Since $\langle\cos^2\alpha\rangle=2\int_0^{\pi/2}\cos^3\alpha\sin\alpha\,d\alpha=1/2$, one finds $g=0$.

For diffuse reflection, the mean outgoing vector is $\mathbf N\,2\int_0^{\pi/2}\cos^2\theta\sin\theta\,d\theta=\tfrac23\mathbf N$. Also $\langle\cos\alpha\rangle=2/3$ by the same integral. Hence $g=-\tfrac23\cdot\tfrac23=-\tfrac49$, and $1-g=13/9$. Diffuse spheres send carriers back on average. Without scattering in the solid, the dilute transport path is $L$ for specular walls but $9L/13$ for diffuse walls.

**Dilute test.** At $p=0.03$ with diffuse walls and $\Lambda=L=43.11a$, equation (9) gives $\ell=9L/22=17.64a$. Carrier tracing gave $17.09a$ with a statistical error of 0.9 %. The difference is 3 % of the law, within the 5 % allowed for noise and corrections of order $p$.

**Limit where the law fails.** For $\Lambda\ll a$, heat obeys Fourier's law around each pore, whereas (9) and (10) leave $\kappa=(1-p)\kappa_{\rm bulk}$. For one insulating sphere in a temperature gradient $G$ along $z$, the solution outside is

$$\Theta=G\left(r+\frac{a^3}{2r^2}\right)\cos\theta,$$

whose radial derivative vanishes at $r=a$. On the wall $\Theta=\tfrac32Ga\cos\theta$, so

$$\oint\Theta N_z\,dS=\tfrac32Ga\cdot\frac{4\pi a^2}{3}=\frac32G\,\frac{4\pi a^3}{3}.$$

By the divergence theorem, this is the part of the total gradient integral assigned to the pore. For dilute pores the solid carries the remaining fraction, and $\kappa/\kappa_{\rm bulk}=1-\tfrac32p+O(p^2)$. Equation (10) therefore misses a reduction of $p/2$ in this limit, caused by heat flowing around the obstacles.

## Worked example: nanoporous InP

Take $a=20$ nm, $p=0.20$ and $T=300$ K. Equation (2) gives

$$L=\frac{4(20\ \text{nm})(0.80)}{3(0.20)}=106.7\ \text{nm}=1067\ \text{Å}.$$

Rough typical inputs for bulk InP are $\kappa_{\rm bulk}=70$ W/(m K), $v=3000$ m/s and a lattice constant $a_0=0.59$ nm. The cubic cell contains four primitive cells with three acoustic branches each. With the classical heat capacity $k_B$ per mode, $c=12k_B/a_0^3=0.807$ MJ/(m³ K). Optical branches are left out. One free path then represents all carriers, the grey model:

$$\Lambda=\frac{3\kappa_{\rm bulk}}{cv}=\frac{3(70)}{(0.807\times10^6)(3000)}\ \text{m}\approx87\ \text{nm}.$$

The porosity factor alone gives $0.80\times70=56$ W/(m K). Equation (9) lowers this further, and tracing carriers through the packing solves the same grey problem without assuming independent pore collisions:

| walls | $\ell$ from (9), nm | $\kappa$ from (10), W/(m K) | traced $\kappa$, W/(m K) |
|---|---|---|---|
| specular | 47.8 | 30.9 | 29.8 |
| diffuse | 39.9 | 25.7 | 23.5 |

The traced conductivities are 3.5 % and 8.8 % below the dilute law, each with a statistical error of 0.9 %. Repeated collisions and obstruction are both contained in the tracing; their shares were not separated. A packing of 216 pores with paths 1.5 times longer shifted the diffuse result by $-2.4$ %, so about 23 W/(m K) is as fine as this model value should be read. The quoted 0.9 % covers sampling within one small packing only. In a packing of 8000 pores the traced values are 29.2 (specular) and 23.2 (diffuse) W/(m K), each within 0.8 %, so the specular value should likewise be read as about 29 W/(m K).

**Spread of free paths.** Suppose the bulk conductivity is spread evenly in $\ln\Lambda$ from $\Lambda_1$ to $\Lambda_2=100\Lambda_1$, at constant speed. The heat capacity per interval of $\ln\Lambda$ is then proportional to $1/\Lambda$, and its weighted mean path is $\ln100/(1/\Lambda_1-1/\Lambda_2)$. Setting this equal to the grey path gives a range from 18.7 to 1865 nm. With $L_w=9L/13$, the conductivity is

$$\kappa=\frac{(1-p)\kappa_{\rm bulk}}{\ln100}\int_{\Lambda_1}^{\Lambda_2}\frac{d\Lambda}{\Lambda}\,\frac{1}{1+\Lambda/L_w}
=\frac{(1-p)\kappa_{\rm bulk}}{\ln100}\ln\frac{\Lambda_2(L_w+\Lambda_1)}{\Lambda_1(L_w+\Lambda_2)}.$$

The result is 19.0 W/(m K), 26 % below the grey diffuse law. The sign follows from the concavity of $\Lambda L_w/(\Lambda+L_w)$ in $\Lambda$: its average is below its value at the average path. This shift is larger than the differences between tracing and the dilute law, and larger than the effect of pore geometry estimated next, though the assumed spectrum is illustrative.

**Pore geometry.** At fixed porosity, equal numbers of 15 nm and 25 nm pores raise $L$ to 119.2 nm, and freely overlapping 20 nm pores raise it to 119.5 nm, both about 12 %. From (9), $d\ln\ell/d\ln L=(1-g)\ell/L\approx0.54$ for diffuse walls, so the longer chord alone would raise $\kappa$ by roughly 6 %. This estimate keeps $g$ and the obstruction by the pores fixed. For separate spheres $g$ does not depend on the radius, but overlap changes the shape of the walls, and the obstruction can change in both cases. The 6 % is therefore an estimate, not a traced value.

**Waves and radiation.** The thermal wavelength $hv/(k_BT)=0.48$ nm is 0.024 of the pore radius, which supports straight rays between pores. It is also shorter than the lattice constant, so a constant carrier speed is a crude assumption, and the error is large. The value 3000 m/s is a long-wave sound speed, while most acoustic modes lie near the zone boundary and travel more slowly. For a sine-shaped branch in a spherical zone, the mode average of the group speed is $3\int_0^1x^2\cos(\pi x/2)\,dx=0.36$ of the sound speed. The grey path then becomes about 240 nm, and the diffuse law gives about 13 instead of 25.7 W/(m K). This shift exceeds all those estimated above, so the conductivities of the example are values of the grey model with these inputs, not predictions for InP. Far-field radiation between black surfaces a distance $2a$ apart corresponds to $4\sigma T^3(2a)=2.4\times10^{-7}$ W/(m K), with $\sigma$ the Stefan–Boltzmann constant. Near-field exchange is not described by this formula; it would need an enhancement of about $10^8$ to equal the solid conduction.

**Beside real materials.** Electrochemically etched InP can have elongated pores rather than isolated spheres. For long cylinders the wall area per pore volume is $2/a$ instead of $3/a$, so (5) makes $L$ larger by a factor $3/2$ at the same $a$ and $p$, and conduction becomes directional if the cylinders are aligned. In oxide thermal barrier coatings, grey estimates of the intrinsic free path are roughly a nanometre or less, while many pores are far larger. There $\Lambda\ll L$, and the Fourier obstruction derived above, adapted to the pore shape, matters more than the chord. Shrinking pores at fixed porosity lowers $\kappa$ appreciably when $L$ is comparable to or below the free paths that carry the heat, provided the pores stay empty and the solid itself is unchanged. The numerical output below lists the main values used here.

## Table of computed values

```
Lengths in units of the pore radius a:
p=0.20 random: traced L 5.319, formula 5.333
p=0.10 random: traced L 12.064, formula 12.000
p=0.30 random: traced L 3.156, formula 3.111
p=0.20 cubic lattice: traced L 5.299
share of pieces longer than 5L: random 0.48 %, cubic 0.86 %
axis lines: pores met per a 0.1499 (formula 0.1500), solid share 0.7997
axis lines that never meet a pore: 58.6 %
oblique lines: pores met per a 0.1500 (formula 0.1500), solid share 0.8002
radii 0.75 and 1.25: <a^3>/<a^2> 1.1176, traced L 5.962, formula 5.961
overlapping pores, p=0.20: sampled L 5.973, formula 5.975
inside one sphere: mean chord 1.3333, from interior point 0.7481, <l^2>/(2<l>) 0.7500
solid, p=0.20: from interior point 5.016, <l^2>/(2<l>) 4.974
mean deflection cosine: specular 0.0010, diffuse -0.4441 (-4/9 = -0.4444)
dilute p=0.03, bulk path = L = 43.11: traced l 17.09 (+-0.9 %), law 17.64
Example, nanoporous InP (rough inputs):
a = 20 nm, p = 0.20, T = 300 K, lattice constant 0.59 nm
bulk conductivity 70 W/(m K), speed 3000 m/s
acoustic heat capacity 0.807 MJ/(m^3 K)
grey bulk free path 86.8 nm
mean chord L = 106.7 nm = 1067 angstrom
porosity factor alone: 56.0 W/(m K)
specular: law l 47.8 nm, kappa 30.9 W/(m K)
specular: traced l 46.2 nm, kappa 29.8 W/(m K) (+-0.9 %), traced/law 0.965
diffuse: law l 39.9 nm, kappa 25.7 W/(m K)
diffuse: traced l 36.4 nm, kappa 23.5 W/(m K) (+-0.9 %), traced/law 0.912
diffuse, 216 pores and 1.5x longer paths: shift -2.4 % (+-1.1 %)
Neglected effects:
radii 15 and 25 nm in equal number: L 119.2 nm (+11.8 %)
freely overlapping pores: L 119.5 nm (+12.0 %)
free paths spread from 18.7 to 1865 nm: kappa 19.0 W/(m K) (-26.2 % against the grey diffuse law)
thermal wavelength hv/(kT) 0.48 nm, over pore radius 0.024
far-field black radiation across a pore: 2.4e-07 W/(m K)
near-field enhancement needed to equal kappa: 9.6e+07
```
